# Nonlinear Core Correction in Ultrasoft Unscreening and the Error of Linear Unscreening: a program that tests the result

```python
# RESULT UNDER TEST (hartree atomic units, exchange-only LDA, frozen core):
# An ultrasoft pseudopotential is unscreened with Vx[n0 + c], both in the local
# potential and in D0.  Unscreening with c = 0 gives at a new density n the error
#   dV = (vx[n] - vx[n0]) - (vx[n+c] - vx[n0+c]),   dD_ij = integral Q_ij dV,
# and, if each self-consistent state is the global minimum of its own energy
# functional, an energy error bounded by W[n_linear] <= dE <= W[n_nonlinear].
# n0: reference valence density, c: pseudo-core density, Q_ij: augmentation,
# beta_i: projectors, q_ij: integral of Q_ij.  Radial functions are u(r) = r R(r).
# The reference for transferability is the frozen-core atom without pseudopotential.
import numpy as np
from types import SimpleNamespace
from scipy import constants
from scipy.integrate import dblquad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded

ION_CHARGE, N_CORE, ALPHA = 3.0, 4.0, 3.0
OCC_REF, OCC_NEW = 3.0, 2.0
R_BOX, R_CUT, R_LOC, R_PC = 15.0, 1.5, 1.2, 0.8
ENERGY_OFFSET = 0.5
KX = (3 / np.pi) ** (1 / 3)


def vx(n):
    return -KX * np.cbrt(n)


def ex(n):
    return -0.75 * KX * n * np.cbrt(n)


def fx(n):
    return -KX / 3 * n ** (-2 / 3)


def study(h, dense_check=False):
    npts = int(round(R_BOX / h)) - 1
    r = h * np.arange(1, npts + 1)
    shell = 4 * np.pi * r**2
    kin_diag = 1 / h**2 + 1 / r**2          # includes l(l+1)/(2 r^2) for l = 1
    off = -0.5 / h**2

    def kinetic(u):
        t = kin_diag * u
        t[1:] += off * u[:-1]
        t[:-1] += off * u[1:]
        return t

    def hartree(rho):
        outer = rho / r
        return h * (np.cumsum(rho) / r + outer.sum() - np.cumsum(outer))

    def iterate(step, rho):
        for _ in range(400):
            eps, new, state = step(rho)
            if np.max(np.abs(new - rho)) < 1e-9:
                return eps, new, state
            rho = rho + 0.4 * (new - rho)
        raise AssertionError("self-consistency not reached")

    # frozen-core atom without pseudopotential
    n_core = N_CORE * ALPHA**3 / (8 * np.pi) * np.exp(-ALPHA * r)
    v_core = -ION_CHARGE / r - N_CORE * (1 / r + ALPHA / 2) * np.exp(-ALPHA * r)

    def atom(occ):
        def step(rho):
            pot = v_core + hartree(rho) + vx(rho / shell + n_core)
            e, vec = eigh_tridiagonal(kin_diag + pot, np.full(npts - 1, off),
                                      select='i', select_range=(0, 0))
            u = vec[:, 0] / np.sqrt(h)
            u = u * np.sign(u.sum())
            return e[0], occ * u**2, u
        guess = r**4 * np.exp(-2.5 * r)
        eps, rho, u = iterate(step, occ * guess / (h * guess.sum()))
        energy = h * (occ * u @ kinetic(u) + (v_core + 0.5 * hartree(rho)) @ rho
                      + shell @ ex(rho / shell + n_core))
        return SimpleNamespace(eps=eps, rho=rho, u=u, energy=energy)

    ref, ion = atom(OCC_REF), atom(OCC_NEW)
    rho0, n0 = ref.rho, ref.rho / shell
    v_full = v_core + hartree(rho0) + vx(n0 + n_core)

    # smooth continuation inside a radius, joined on three grid points
    def smooth(f, i, powers):
        pts = [i - 1, i, i + 1]
        coef = np.linalg.solve(r[pts][:, None] ** powers, f[pts])
        g = f.copy()
        g[:i - 1] = (r[:i - 1, None] ** powers) @ coef
        return g

    i_cut = int(round(R_CUT / h)) - 1
    i_loc = int(round(R_LOC / h)) - 1
    v_loc = smooth(v_full, i_loc, np.array([0.0, 2.0, 4.0]))
    energies = np.array([ref.eps, ref.eps + ENERGY_OFFSET])
    second = np.zeros(npts)
    second[0] = 1.0
    for k in range(i_cut + 3):
        previous = second[k - 1] if k > 0 else 0.0
        second[k + 1] = (2 * h**2 * (1 / r[k]**2 + v_full[k] - energies[1]) + 2) \
            * second[k] - previous
    second *= ref.u[i_cut] / second[i_cut]
    psi = np.array([ref.u, second])
    phi = np.array([smooth(p, i_cut, np.array([2.0, 4.0, 6.0])) for p in psi])

    chi = np.array([(e - v_loc) * p - kinetic(p) for e, p in zip(energies, phi)])
    chi[:, i_cut + 1:] = 0.0
    b_mat = h * phi @ chi.T
    beta = np.linalg.inv(b_mat).T @ chi
    Q = psi[:, None] * psi[None] - phi[:, None] * phi[None]
    q = h * Q.sum(axis=2)
    d_scr = b_mat + q * energies[None, :]
    asym = abs(d_scr[0, 1] - d_scr[1, 0])
    assert asym < 1e-7 * max(1.0, np.abs(d_scr).max())
    d_scr = 0.5 * (d_scr + d_scr.T)

    if dense_check:      # the reference level is the lowest one: no ghost below it
        ham = np.diag(kin_diag + v_loc) + h * beta.T @ d_scr @ beta
        ham += np.diag(np.full(npts - 1, off), 1) + np.diag(np.full(npts - 1, off), -1)
        overlap = np.eye(npts) + h * beta.T @ q @ beta
        lowest = eigh(ham, overlap, eigvals_only=True, subset_by_index=[0, 0])[0]
        assert abs(lowest - ref.eps) < 1e-7

    # generalized eigenproblem by shifted inverse iteration
    def solve_ps(pot, d_mat):
        x = phi[0].copy()
        band = np.zeros((3, npts))
        band[0, 1:] = off
        band[2, :-1] = off
        for it in range(10):
            c = h * beta @ x
            sx = x + beta.T @ (q @ c)
            norm = h * x @ sx
            eps = h * x @ (kinetic(x) + pot * x + beta.T @ (d_mat @ c)) / norm
            x, sx = x / np.sqrt(norm), sx / np.sqrt(norm)
            if it == 9:
                return eps, x
            shift = eps - 1e-3
            band[1] = kin_diag + pot - shift
            sol = solve_banded((1, 1), band, np.column_stack([sx, beta.T]))
            y, z = sol[:, 0], sol[:, 1:]
            m = d_mat - shift * q
            c = np.linalg.solve(np.eye(2) + h * beta @ z @ m, h * beta @ y)
            x = y - z @ (m @ c)

    def unscreen(core):
        v_ion = v_loc - hartree(rho0) - vx(n0 + core)
        d0 = d_scr - h * Q @ (v_ion + hartree(rho0) + vx(n0 + core))
        return v_ion, d0

    def pseudo(core, occ):
        v_ion, d0 = unscreen(core)

        def fields(rho):
            v = v_ion + hartree(rho) + vx(rho / shell + core)
            return v, d0 + h * Q @ v

        def step(rho):
            eps, x = solve_ps(*fields(rho))
            c = h * beta @ x
            return eps, occ * (x**2 + np.einsum('i,j,ijk->k', c, c, Q)), x
        eps, rho, x = iterate(step, 0.9 * rho0 * occ / OCC_REF)
        c = h * beta @ x
        energy = occ * (h * x @ kinetic(x) + c @ d0 @ c) \
            + h * ((v_ion + 0.5 * hartree(rho)) @ rho + shell @ ex(rho / shell + core))
        v, d = fields(rho)
        return SimpleNamespace(eps=eps, rho=rho, energy=energy, v=v, d=d)

    # pseudo-core: exp(a + b r^2 + g r^4) inside R_PC, smooth to second derivative
    s = r / R_PC
    inner = n_core[0] * np.exp(ALPHA * r[0]) * np.exp(
        ALPHA * R_PC * (-0.375 - 0.75 * s**2 + 0.125 * s**4).clip(-50, 0))
    c_ps = np.where(r < R_PC, inner, n_core)
    zero = np.zeros(npts)

    lin0, non0, ful0 = [pseudo(c, OCC_REF) for c in (zero, c_ps, n_core)]
    lin, non, ful = [pseudo(c, OCC_NEW) for c in (zero, c_ps, n_core)]
    for state in (lin0, non0, ful0):
        assert abs(state.eps - ref.eps) < 1e-7
        assert np.max(np.abs(state.rho - rho0)) < 1e-6

    def delta_v(n):
        return vx(n) - vx(n0) - vx(n + c_ps) + vx(n0 + c_ps)

    def w_error(rho):
        n = rho / shell

        def remainder(core):
            return ex(n + core) - ex(n0 + core) - vx(n0 + core) * (n - n0)
        return h * shell @ (remainder(zero) - remainder(c_ps))

    # level error at fixed density: integral against numerical derivative
    dv = delta_v(non.rho / shell)
    dd = h * Q @ dv
    first_order = h * dv @ non.rho / OCC_NEW
    lam = 1e-3
    slope = (solve_ps(non.v + lam * dv, non.d + lam * dd)[0]
             - solve_ps(non.v - lam * dv, non.d - lam * dd)[0]) / (2 * lam)
    assert abs(slope - first_order) < 1e-4 * abs(first_order)
    fixed_density = solve_ps(non.v + dv, non.d + dd)[0] - non.eps

    # core density used in V_ion but forgotten in the Vx of D0
    d_mixed = h * Q @ (vx(n0 + c_ps) - vx(n0))
    mixed_shift = solve_ps(v_loc, d_scr + d_mixed)[0] - ref.eps
    mixed_slope = (solve_ps(v_loc, d_scr + lam * d_mixed)[0]
                   - solve_ps(v_loc, d_scr - lam * d_mixed)[0]) / (2 * lam)
    assert abs(mixed_slope - d_mixed[0, 0]) < 1e-3 * abs(d_mixed[0, 0])
    assert mixed_shift <= d_mixed[0, 0] + 1e-9

    energy_error = (lin.energy - lin0.energy) - (non.energy - non0.energy)
    w_low, w_high = w_error(lin.rho), w_error(non.rho)
    assert w_low - 1e-8 <= energy_error <= w_high + 1e-8 and w_high < 0

    # small occupation changes: level error linear, energy error quadratic
    small = []
    for d_occ in (0.02, 0.04):
        a, b = pseudo(zero, OCC_REF - d_occ), pseudo(c_ps, OCC_REF - d_occ)
        small.append((a.eps - b.eps,
                      (a.energy - lin0.energy) - (b.energy - non0.energy)))
        if d_occ == 0.02:
            n = b.rho / shell
            exact = h * delta_v(n) @ b.rho
            kernel = h * ((fx(n0) - fx(n0 + c_ps)) * (n - n0)) @ b.rho
            assert abs(kernel / exact - 1) < 0.05
    ratio_eps = small[1][0] / small[0][0]
    ratio_energy = small[1][1] / small[0][1]
    assert abs(ratio_eps - 2) < 0.1 and abs(ratio_energy - 4) < 0.25

    i1 = int(round(1.0 / h)) - 1
    return SimpleNamespace(
        ref=ref, ion=ion, lin=lin, non=non, ful=ful, q=q, d_scr=d_scr,
        d0_lin=unscreen(zero)[1], d0_non=unscreen(c_ps)[1],
        vion_lin=unscreen(zero)[0][i1], vion_non=unscreen(c_ps)[0][i1],
        n0=n0[i1], n_new=non.rho[i1] / shell[i1], core=c_ps[i1], dv=dv[i1],
        v_loc=v_loc[i1], first_order=first_order, fixed_density=fixed_density,
        mixed=d_mixed[0, 0], mixed_shift=mixed_shift, energy_error=energy_error,
        w_low=w_low, w_high=w_high, ratio_eps=ratio_eps, ratio_energy=ratio_energy,
        ip_atom=ion.energy - ref.energy, ip_lin=lin.energy - lin0.energy,
        ip_non=non.energy - non0.energy, ip_ful=ful.energy - ful0.energy)


coarse = study(0.02, dense_check=True)
res = study(0.01)

# double-integral form of the potential error at the densities found at r = 1
dn = res.n_new - res.n0
integral = dblquad(lambda t, s: 2 * KX / 9 * (res.n0 + s * dn + t * res.core) ** (-5 / 3),
                   0, 1, 0, 1)[0]
assert abs(-res.core * dn * integral - res.dv) < 1e-8
assert res.dv * dn < 0

err_lin, err_non = res.lin.eps - res.ion.eps, res.non.eps - res.ion.eps
ip_err_lin, ip_err_non = res.ip_lin - res.ip_atom, res.ip_non - res.ip_atom
assert abs(err_non) < 0.2 * abs(err_lin)
assert abs(ip_err_non) < 0.2 * abs(ip_err_lin)
level_error = res.lin.eps - res.non.eps
level_error_coarse = coarse.lin.eps - coarse.non.eps
assert level_error > 0 and abs(level_error - level_error_coarse) < 2e-4
assert abs(res.energy_error - coarse.energy_error) < 2e-4

EV = constants.physical_constants['Hartree energy in eV'][0]


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"model: ion charge {ION_CHARGE:g}, core electrons {N_CORE:g}, "
      f"core decay {ALPHA:g} 1/bohr")
print(f"occupations: reference {OCC_REF:g}, new {OCC_NEW:g}")
print(f"radii: cutoff {R_CUT:g}, local {R_LOC:g}, pseudo-core {R_PC:g}, "
      f"box {R_BOX:g} bohr")
print(f"second projector energy above the first: {ENERGY_OFFSET:g} Ha")
show("reference level", res.ref.eps, "Ha")
for name, mat, unit in (("q", res.q, "(dimensionless)"), ("screened D", res.d_scr, "Ha"),
                        ("D0 nonlinear", res.d0_non, "Ha"), ("D0 linear", res.d0_lin, "Ha")):
    print(f"{name} 11, 12, 22: {mat[0, 0]:.5f} {mat[0, 1]:.5f} {mat[1, 1]:.5f} {unit}")
print("values at r = 1 bohr:")
show("  n0", res.n0, "bohr^-3")
show("  n at new occupation", res.n_new, "bohr^-3")
show("  pseudo-core density", res.core, "bohr^-3")
show("  screened V_loc", res.v_loc, "Ha")
show("  V_ion nonlinear", res.vion_non, "Ha")
show("  V_ion linear", res.vion_lin, "Ha")
show("  potential error dV", 1e3 * res.dv, "mHa", 3)
show("inconsistent D0, shift of D11", 1e3 * res.mixed, "mHa", 2)
show("inconsistent D0, shift of reference level", 1e3 * res.mixed_shift, "mHa", 2)
print("level at new occupation:")
show("  frozen-core atom", res.ion.eps, "Ha")
show("  pseudo, linear", res.lin.eps, "Ha")
show("  pseudo, pseudo-core", res.non.eps, "Ha")
show("  pseudo, full core", res.ful.eps, "Ha")
show("  error against atom, linear", 1e3 * err_lin, "mHa", 3)
show("  error against atom, pseudo-core", 1e3 * err_non, "mHa", 3)
show("  error against atom, full core", 1e3 * (res.ful.eps - res.ion.eps), "mHa", 3)
show("linear minus nonlinear level, first order", 1e3 * res.first_order, "mHa", 3)
show("linear minus nonlinear level, fixed density", 1e3 * res.fixed_density, "mHa", 3)
show("linear minus nonlinear level, self-consistent", 1e3 * level_error, "mHa", 3)
print("ionization energy:")
show("  frozen-core atom", res.ip_atom, "Ha")
show("  pseudo, linear", res.ip_lin, "Ha")
show("  pseudo, pseudo-core", res.ip_non, "Ha")
show("  error against atom, linear", 1e3 * ip_err_lin, "mHa", 3)
show("  error against atom, pseudo-core", 1e3 * ip_err_non, "mHa", 3)
show("  error against atom, full core", 1e3 * (res.ip_ful - res.ip_atom), "mHa", 3)
show("energy error, lower bound W[n_linear]", 1e3 * res.w_low, "mHa", 3)
show("energy error, linear minus nonlinear", 1e3 * res.energy_error, "mHa", 3)
show("energy error, upper bound W[n_nonlinear]", 1e3 * res.w_high, "mHa", 3)
show("energy error, linear minus nonlinear", EV * res.energy_error, "eV", 4)
show("level error ratio, occupation change 0.04 to 0.02", res.ratio_eps, "", 3)
show("energy error ratio, occupation change 0.04 to 0.02", res.ratio_energy, "", 3)
show("level error with grid step 0.02 bohr", 1e3 * level_error_coarse, "mHa", 3)
show("energy error with grid step 0.02 bohr", 1e3 * coarse.energy_error, "mHa", 3)
show("reference level with grid step 0.02 bohr", coarse.ref.eps, "Ha")
print("OK")
```

Output:

```
model: ion charge 3, core electrons 4, core decay 3 1/bohr
occupations: reference 3, new 2
radii: cutoff 1.5, local 1.2, pseudo-core 0.8, box 15 bohr
second projector energy above the first: 0.5 Ha
reference level: -0.30214 Ha
q 11, 12, 22: 0.37070 1.26524 4.28312 (dimensionless)
screened D 11, 12, 22: -0.45627 -1.13149 -2.20417 Ha
D0 nonlinear 11, 12, 22: 0.55784 2.36610 9.78648 Ha
D0 linear 11, 12, 22: 0.55784 2.36610 9.78648 Ha
values at r = 1 bohr:
  n0: 0.16073 bohr^-3
  n at new occupation: 0.11953 bohr^-3
  pseudo-core density: 0.21394 bohr^-3
  screened V_loc: -1.70594 Ha
  V_ion nonlinear: -3.44058 Ha
  V_ion linear: -3.61508 Ha
  potential error dV: 23.294 mHa
inconsistent D0, shift of D11: -98.44 mHa
inconsistent D0, shift of reference level: -107.64 mHa
level at new occupation:
  frozen-core atom: -0.95659 Ha
  pseudo, linear: -0.93404 Ha
  pseudo, pseudo-core: -0.95711 Ha
  pseudo, full core: -0.95727 Ha
  error against atom, linear: 22.547 mHa
  error against atom, pseudo-core: -0.517 mHa
  error against atom, full core: -0.685 mHa
linear minus nonlinear level, first order: 23.863 mHa
linear minus nonlinear level, fixed density: 23.860 mHa
linear minus nonlinear level, self-consistent: 23.064 mHa
ionization energy:
  frozen-core atom: 0.61350 Ha
  pseudo, linear: 0.60390 Ha
  pseudo, pseudo-core: 0.61371 Ha
  error against atom, linear: -9.606 mHa
  error against atom, pseudo-core: 0.208 mHa
  error against atom, full core: 0.265 mHa
energy error, lower bound W[n_linear]: -9.819 mHa
energy error, linear minus nonlinear: -9.814 mHa
energy error, upper bound W[n_nonlinear]: -9.809 mHa
energy error, linear minus nonlinear: -0.2671 eV
level error ratio, occupation change 0.04 to 0.02: 2.027 
energy error ratio, occupation change 0.04 to 0.02: 4.036 
level error with grid step 0.02 bohr: 23.075 mHa
energy error with grid step 0.02 bohr: -9.820 mHa
reference level with grid step 0.02 bohr: -0.30223 Ha
OK
```
